# Energy Fluctuations of Polarized Thermal Light in a Rectangular Exposure Window: a program that tests the result

```python
# Result under test: for polarized thermal light with field correlation
# exp(-|t|/tc), the energy W collected in a rectangular window T has
#   Var(W)/<W>^2 = tc/T + (tc^2/(2 T^2)) (exp(-2T/tc) - 1).
# tc: 1/e time of the field correlation; T: window length;
# V: relative variance of W; gamma: normalized field correlation.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, dblquad, simpson
from scipy.special import j1


def energy_variance(T, tc):
    return tc / T + tc**2 / (2 * T**2) * np.expm1(-2 * T / tc)


def window_variance(gamma_squared, T, points=200001):
    """Lag integral for any |gamma|^2 in a rectangular window."""
    lag = np.linspace(0, T, points)
    return 2 / T**2 * simpson((T - lag) * gamma_squared(lag), x=lag)


# --- Algebra: symbolic integral and short-window series
T_s, tc_s, lag_s, r_s = sp.symbols("T tc lag r", positive=True)
symbolic = 2 / T_s**2 * sp.integrate(
    (T_s - lag_s) * sp.exp(-2 * lag_s / tc_s), (lag_s, 0, T_s))
claimed = tc_s / T_s + tc_s**2 / (2 * T_s**2) * (sp.exp(-2 * T_s / tc_s) - 1)
assert sp.simplify(symbolic - claimed) == 0
short = sp.series(1 / r_s + (sp.exp(-2 * r_s) - 1) / (2 * r_s**2),
                  r_s, 0, 3).removeO()
assert sp.expand(short - (1 - 2 * r_s / 3 + r_s**2 / 3)) == 0

# --- Unreduced double integral, split at the cusp on the diagonal
print("Relative variance V against window length (tc = 1)")
for ratio in (0.1, 0.5, 1.0, 3.0, 10.0):
    lower = dblquad(lambda b, a: np.exp(-2 * (a - b)),
                    0, ratio, lambda a: 0, lambda a: a)[0]
    upper = dblquad(lambda b, a: np.exp(-2 * (b - a)),
                    0, ratio, lambda a: a, lambda a: ratio)[0]
    direct = (lower + upper) / ratio**2
    assert abs(direct - energy_variance(ratio, 1.0)) < 1e-8
    print(f"  T/tc = {ratio:4.1f}: double integral {direct:.6f}, "
          f"formula {energy_variance(ratio, 1.0):.6f}")

# --- Simulated circular Gaussian field with exponential correlation
rng = np.random.default_rng(20)
samples, steps, dt = 200000, 150, 0.02      # time in units of tc


def complex_normal():
    return (rng.standard_normal(samples)
            + 1j * rng.standard_normal(samples)) / np.sqrt(2)


def check_mean(values, expected):
    """Five standard errors plus 0.1 percent for the finite time step."""
    error = values.std() / np.sqrt(values.size)
    assert abs(values.mean() - expected) < 5 * error + 1e-3 * expected
    return values.mean(), error


rho = np.exp(-dt)
field = complex_normal()
first = np.abs(field)**2
total = first.copy()
for step in range(1, steps + 1):
    field = rho * field + np.sqrt(1 - rho**2) * complex_normal()
    intensity = field.real**2 + field.imag**2
    total += intensity
    if step == 25:
        lagged = intensity.copy()
        w_short = (total - (first + intensity) / 2) / step
w_long = (total - (first + intensity) / 2) / steps   # W/<W>, T = 3 tc
V_short, V_long = energy_variance(0.5, 1.0), energy_variance(3.0, 1.0)

pair_mean, pair_err = check_mean(first * lagged, 1 + np.exp(-1.0))
sim_short, err_short = check_mean((w_short - 1)**2, V_short)
sim_long, err_long = check_mean((w_long - 1)**2, V_long)
groups = w_long.reshape(-1, 40).mean(axis=1)
sim_group, err_group = check_mean((groups - 1)**2, V_long / 40)
P = 0.95                                   # degree of polarization
half = samples // 2
mixed = (1 + P) / 2 * w_long[:half] + (1 - P) / 2 * w_long[half:]
check_mean((mixed - 1)**2, V_long * (1 + P**2) / 2)
mean_count = 5.0
counts = rng.poisson(mean_count * w_long)
sim_count, err_count = check_mean((counts / mean_count - 1)**2,
                                  1 / mean_count + V_long)
print("Simulated thermal field (standard error in brackets)")
print(f"  <I(0)I(tc/2)>/<I>^2: {pair_mean:.4f} ({pair_err:.4f}), "
      f"theory {1 + np.exp(-1.0):.4f}")
print(f"  V at T = 0.5 tc: {sim_short:.4f} ({err_short:.4f}), "
      f"formula {V_short:.4f}")
print(f"  V at T = 3 tc: {sim_long:.4f} ({err_long:.4f}), "
      f"formula {V_long:.4f}")
print(f"  V, mean of 40 windows: {sim_group:.5f} ({err_group:.5f}), "
      f"theory {V_long / 40:.5f}")
print(f"  count variance, mean 5: {sim_count:.4f} ({err_count:.4f}), "
      f"theory {1 / mean_count + V_long:.4f}")

# --- Exponential correlation: half maximum of the spectrum (tc = 1)
half_width = 1 / (2 * np.pi)


def spectrum(freq):
    return 2 * quad(lambda t: np.exp(-t) * np.cos(2 * np.pi * freq * t),
                    0, 50, limit=200)[0]


assert abs(spectrum(half_width) / spectrum(0.0) - 0.5) < 1e-8

# --- Worked example: ArF exposure, illustrative inputs. The Lorentzian
# line assumed here has far broader wings than a real immersion laser.
wavelength, linewidth = 193.4e-9, 0.3e-12   # m, full width at half maximum
T, pulses = 30e-9, 40                       # s, pulses per resist point
dose = 30e-3 * 1e4                          # J/m^2
side, absorbed_share, illumination_NA = 20e-9, 0.10, 1.2
cavity_length = 1.0                        # m
dnu = (const.c / (wavelength - linewidth / 2)
       - const.c / (wavelength + linewidth / 2))
tc = 1 / (np.pi * dnu)
V = energy_variance(T, tc)
V_numeric = window_variance(lambda t: np.exp(-2 * t / tc), T)
assert abs(V_numeric / V - 1) < 1e-6
V_leading = tc / T
V_pulses = V / pulses
print("ArF example: inputs")
print(f"  wavelength = {wavelength * 1e9:.1f} nm")
print(f"  linewidth (FWHM) = {linewidth * 1e12:.2f} pm")
print(f"  pulse length T = {T * 1e9:.1f} ns")
print(f"  pulses per point = {pulses}")
print(f"  dose = {dose * 0.1:.1f} mJ/cm2")
print("ArF example: results")
print(f"  linewidth in frequency = {dnu * 1e-9:.3f} GHz")
print(f"  tc = {tc * 1e9:.4f} ns")
print(f"  T/tc = {T / tc:.1f}")
print(f"  leading term tc/T = {V_leading:.6f}")
print(f"  second term = {V - V_leading:.3e}")
print(f"  V, one pulse = {V:.6f}")
print(f"  effective cells 1/V = {1 / V:.1f}")
print(f"  rms energy fluctuation, one pulse = {100 * np.sqrt(V):.2f} %")
print(f"  V, all pulses = {V_pulses:.3e}")
print(f"  rms fluctuation, all pulses = {100 * np.sqrt(V_pulses):.3f} %")

# --- Gaussian line of equal width, checked through its power spectrum
V_gauss_line = window_variance(
    lambda t: np.exp(-(np.pi * dnu * t)**2 / (2 * np.log(2))), T)
area = quad(lambda x: np.exp(-4 * np.log(2) * x**2), -8, 8)[0]
area_sq = quad(lambda x: np.exp(-8 * np.log(2) * x**2), -8, 8)[0]
assert abs(V_gauss_line / (area_sq / area**2 / dnu / T) - 1) < 0.01

# --- Gaussian pulse of equal full width at half maximum
sigma = 1 / np.sqrt(8 * np.log(2))          # in units of T


def pulse(x):
    return np.exp(-x**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


def pulse_overlap(x):
    return np.exp(-x**2 / (4 * sigma**2)) / (2 * sigma * np.sqrt(np.pi))


overlap_direct = quad(lambda x: pulse(x) * pulse(x + 0.4), -5, 5)[0]
assert abs(overlap_direct - pulse_overlap(0.4)) < 1e-8
V_gauss_pulse = 2 * quad(
    lambda u: pulse_overlap(u * tc / T) * np.exp(-2 * u), 0, 30)[0] * tc / T

# --- Resolved longitudinal comb: correlation revives each round trip
round_trip = 2 * cavity_length / const.c
revivals = np.arange(0, int(T / round_trip) + 2)


def comb_gamma_squared(t):
    return sum(np.exp(-np.abs(t - k * round_trip) / tc)
               for k in revivals)**2


V_comb = window_variance(comb_gamma_squared, T)
inside = revivals[(revivals > 0) & (revivals * round_trip < T)]
comb_estimate = 1 + 2 * np.sum(1 - inside * round_trip / T)
assert abs(V_comb / V / comb_estimate - 1) < 0.02

# --- Spatial averaging over a square, uniform circular illumination
wave_number = 2 * np.pi * illumination_NA / wavelength
nodes, weights = np.polynomial.legendre.leggauss(12)
x01, w01 = (nodes + 1) / 2, weights / 2
X, Y = np.meshgrid(x01 * side, x01 * side, indexing="ij")
W2 = np.outer(w01, w01)
v = wave_number * np.hypot(X, Y)
spatial = 4 * np.sum(W2 * (1 - X / side) * (1 - Y / side)
                     * (2 * j1(v) / v)**2)
# Direct road: add plane waves over the pupil, then average point pairs.
angles = 2 * np.pi * np.arange(32) / 32
radius, angle = np.meshgrid(x01, angles, indexing="ij")
pupil_weight = (2 * x01 * w01)[:, None] * np.ones(32) / 32
phase = wave_number * (
    np.outer(X.ravel(), (radius * np.cos(angle)).ravel())
    + np.outer(Y.ravel(), (radius * np.sin(angle)).ravel()))
waves = np.exp(1j * phase)
coherence = (waves * pupil_weight.ravel()) @ waves.conj().T
spatial_direct = W2.ravel() @ np.abs(coherence)**2 @ W2.ravel()
assert abs(spatial - spatial_direct) < 1e-6

# --- Shot noise of absorbed photons in the square
photon_energy = const.h * const.c / wavelength
absorbed = dose * side**2 / photon_energy * absorbed_share
V_square = V_pulses * spatial
V_total = V_square + 1 / absorbed
print("Effects left out: factor on V")
print(f"  Gaussian line, equal FWHM: {V_gauss_line / V:.3f}")
print(f"  Gaussian pulse, equal FWHM: {V_gauss_pulse / V:.3f}")
print(f"  polarization degree {P:.2f}: {(1 + P**2) / 2:.3f}")
print(f"  cavity length = {cavity_length:.1f} m, "
      f"round trip = {round_trip * 1e9:.2f} ns")
print(f"  resolved comb, Gaussian mode amplitudes: {V_comb / V:.3f}")
print(f"  illumination NA = {illumination_NA:.2f}, "
      f"square side = {side * 1e9:.0f} nm")
print(f"  averaging over the square: {spatial:.3f}")
print("Photon noise in the square, all pulses")
print(f"  photon energy = {photon_energy / const.e:.3f} eV")
print(f"  absorbed share = {absorbed_share:.2f}")
print(f"  mean absorbed photons = {absorbed:.0f}")
print(f"  rms from thermal light = {100 * np.sqrt(V_square):.3f} %")
print(f"  rms from shot noise = {100 / np.sqrt(absorbed):.3f} %")
print(f"  rms from both = {100 * np.sqrt(V_total):.3f} %")
print("all assertions hold")
```

Printed output:

```
Relative variance V against window length (tc = 1)
  T/tc =  0.1: double integral 0.936538, formula 0.936538
  T/tc =  0.5: double integral 0.735759, formula 0.735759
  T/tc =  1.0: double integral 0.567668, formula 0.567668
  T/tc =  3.0: double integral 0.277915, formula 0.277915
  T/tc = 10.0: double integral 0.095000, formula 0.095000
Simulated thermal field (standard error in brackets)
  <I(0)I(tc/2)>/<I>^2: 1.3703 (0.0066), theory 1.3679
  V at T = 0.5 tc: 0.7356 (0.0047), formula 0.7358
  V at T = 3 tc: 0.2800 (0.0015), formula 0.2779
  V, mean of 40 windows: 0.00715 (0.00014), theory 0.00695
  count variance, mean 5: 0.4792 (0.0024), theory 0.4779
ArF example: inputs
  wavelength = 193.4 nm
  linewidth (FWHM) = 0.30 pm
  pulse length T = 30.0 ns
  pulses per point = 40
  dose = 30.0 mJ/cm2
ArF example: results
  linewidth in frequency = 2.405 GHz
  tc = 0.1324 ns
  T/tc = 226.6
  leading term tc/T = 0.004413
  second term = -9.736e-06
  V, one pulse = 0.004403
  effective cells 1/V = 227.1
  rms energy fluctuation, one pulse = 6.64 %
  V, all pulses = 1.101e-04
  rms fluctuation, all pulses = 1.049 %
Effects left out: factor on V
  Gaussian line, equal FWHM: 2.085
  Gaussian pulse, equal FWHM: 0.666
  polarization degree 0.95: 0.951
  cavity length = 1.0 m, round trip = 6.67 ns
  resolved comb, Gaussian mode amplitudes: 4.560
  illumination NA = 1.20, square side = 20 nm
  averaging over the square: 0.951
Photon noise in the square, all pulses
  photon energy = 6.411 eV
  absorbed share = 0.10
  mean absorbed photons = 11683
  rms from thermal light = 1.023 %
  rms from shot noise = 0.925 %
  rms from both = 1.379 %
all assertions hold
```
